# Angular g-factor shift of a silicon dot in an in-plane field: a numerical check

```python
"""
Result under test: an in-plane field B at angle phi from [100] shifts g by
  dg = (4 m_e/hbar^2) [S_a + S_b sin(2 phi)]
for Rashba a(z) and Dresselhaus b(z) in an isotropic silicon dot.
S_f = sum_{j>0} f_0j z_j0 D_j/(D_j + hbar omega), with D_j the vertical
excitation energies. Interface coupling and small hbar omega give
S_f -> -<f><z>. Energies are in eV, lengths in nm, fields in tesla.
The independent check diagonalizes the full orbital and spin Hamiltonian.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.special import ai_zeros
from scipy import constants as const

# Constants and rough typical device parameters
hbar2_me = const.hbar**2 / const.m_e / const.e * 1e18
e_hbar = const.e / const.hbar * 1e-18
mu_B = const.physical_constants["Bohr magneton in eV/T"][0]
k_B = const.k / const.e
g_scale = 4 / hbar2_me
m_long, m_trans = 0.92, 0.19
g0 = 1.998
field = 0.020              # eV/nm, equal to 0.2 MV/cm for one electron
barrier = 3.0
lateral = 0.002
B_work = 1.0
alpha, beta = 2e-6, 10e-6   # eV nm
temperature = 0.1

# Vertical states, with the interface on a grid point
step = 0.05
z = np.arange(-20, 241) * step
interface = 20
potential = np.where(z < 0, barrier, field * z)
potential[interface] = barrier / 2
hop = hbar2_me / (2 * m_long * step**2)
Hz = (np.diag(potential + 2 * hop)
      - np.diag(np.full(len(z)-1, hop), 1)
      - np.diag(np.full(len(z)-1, hop), -1))
Ez, chi = np.linalg.eigh(Hz)
ground = chi[:, 0]
z_mean = np.sum(ground**2 * z)
interface_profile = np.zeros(len(z))
interface_profile[interface] = 1 / ground[interface]**2
a_int = alpha * interface_profile
b_int = beta * interface_profile


def response(profile, spacing):
    """Vertical response sum S_f, in eV nm^2."""
    f0j = chi.T @ (profile * ground)
    zj0 = chi.T @ (z * ground)
    gaps = Ez[1:] - Ez[0]
    return np.sum(f0j[1:] * zj0[1:] * gaps / (gaps + spacing))


sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]], complex)
levels = 3
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
one = np.eye(levels)
rng = np.random.default_rng(4)
start = rng.normal(size=len(z)*levels**2*2) + 1j*rng.normal(
    size=len(z)*levels**2*2)


def numerical_g(phi, a, b, hx=lateral, hy=lateral,
                B=B_work, origin=0.0, vector_potential=True):
    """Effective g from the two lowest eigenvalues of the full model."""
    Bx, By = B*np.cos(phi), B*np.sin(phi)
    qx = e_hbar * By * (z-origin) * vector_potential
    qy = -e_hbar * Bx * (z-origin) * vector_potential
    rx = np.sqrt(hbar2_me/(m_trans*hx))
    ry = np.sqrt(hbar2_me/(m_trans*hy))
    kx = np.kron(1j*(lower.T-lower)/(np.sqrt(2)*rx), one)
    ky = np.kron(one, 1j*(lower.T-lower)/(np.sqrt(2)*ry))
    n = np.diag(np.arange(levels)+0.5)
    H_lat = np.kron(hx*n, one) + np.kron(one, hy*n)
    I_lat, I_spin = np.eye(levels**2), np.eye(2)

    def term(vertical, lateral_op, spin_op):
        return sp.kron(sp.diags(vertical),
                       sp.csr_matrix(np.kron(lateral_op, spin_op)))

    H = sp.kron(sp.csr_matrix(Hz), sp.eye(2*levels**2))
    H = H + term(np.ones(len(z)), H_lat, I_spin)
    H = H + term(hbar2_me/m_trans*qx, kx, I_spin)
    H = H + term(hbar2_me/m_trans*qy, ky, I_spin)
    H = H + term(hbar2_me/(2*m_trans)*(qx**2+qy**2), I_lat, I_spin)
    H = H + term(np.ones(len(z)), I_lat, g0*mu_B/2*(Bx*sx+By*sy))
    spin_x, spin_y = (a, b), (b, a)
    for coeff, spin in ((spin_x[0], sy), (spin_x[1], sx)):
        H = H + term(coeff, kx, spin) + term(coeff*qx, I_lat, spin)
    for coeff, spin in ((spin_y[0], sy), (spin_y[1], sx)):
        H = H - term(coeff, ky, spin) - term(coeff*qy, I_lat, spin)
    target = Ez[0] + (hx+hy)/2 - 0.0005
    energy = eigsh(H.tocsc(), k=2, sigma=target, v0=start,
                   return_eigenvectors=False, tol=0)
    return np.ptp(energy) / (mu_B*B)


# Angular dependence: eigenvalues against the perturbative response
angles = np.arange(8)*np.pi/8
shifts = np.array([numerical_g(p, a_int, b_int)-g0 for p in angles])
constant_num = shifts.mean()
sine_num = 2*np.mean(shifts*np.sin(2*angles))
constant_formula = g_scale*response(a_int, lateral)
sine_formula = g_scale*response(b_int, lateral)
# Allow second-order spin-orbit and g-matrix terms, below 2e-6 here.
tol_g = 2e-6
assert abs(constant_num-constant_formula) < tol_g
assert abs(sine_num-sine_formula) < tol_g
residual = np.max(np.abs(shifts-constant_num-sine_num*np.sin(2*angles)))
assert residual < tol_g
simple_constant = -g_scale*alpha*z_mean
simple_sine = -g_scale*beta*z_mean
assert abs(sine_num/simple_sine-1) < 0.05

# Gauge, cause and field-strength checks
p45 = np.pi/4
gauge_change = numerical_g(p45, a_int, b_int, origin=5)-g0-shifts[2]
assert abs(gauge_change) < tol_g
uniform = np.ones(len(z))
uniform_shift = numerical_g(p45, alpha*uniform, beta*uniform)-g0
naive_uniform = g_scale*(alpha+beta)*z_mean
assert abs(uniform_shift) < tol_g
no_A = numerical_g(p45, a_int, b_int, vector_potential=False)-g0
no_SO = numerical_g(p45, 0*z, 0*z)-g0
assert abs(no_A) < tol_g and abs(no_SO) < tol_g
half_B = numerical_g(p45, a_int, b_int, B=B_work/2)-g0
assert abs(half_B-shifts[2]) < tol_g

# Smooth profiles and an elliptical dot test the general response
a_smooth = 8e-6*np.exp(-(z/1.5)**2)
b_smooth = 12e-6*np.exp(-((z-1)/1.2)**2)
phi_test, hy_test = 0.3, 0.004
Sax, Say = response(a_smooth, lateral), response(a_smooth, hy_test)
Sbx, Sby = response(b_smooth, lateral), response(b_smooth, hy_test)
G = g0*np.eye(2)+g_scale*np.array([[Say, Sbx], [Sby, Sax]])
g_ellipse = np.linalg.norm(G @ [np.cos(phi_test), np.sin(phi_test)])
g_ellipse_num = numerical_g(phi_test, a_smooth, b_smooth, hy=hy_test)
assert abs(g_ellipse_num-g_ellipse) < tol_g
assert abs(g_ellipse-g0) > 20*tol_g

# Momentum sum rule in an asymmetric anharmonic lateral well
x = np.linspace(-50, 50, 401)
dx = x[1]-x[0]
tx = hbar2_me/(2*m_trans*dx**2)
Vx = 0.001*((x/15)**4+0.5*(x/15)**3)
Hx = (np.diag(Vx+2*tx)-np.diag(np.full(400, tx), 1)
      -np.diag(np.full(400, tx), -1))
Ex, wave = np.linalg.eigh(Hx)
derivative = (np.diag(np.ones(400), 1)-np.diag(np.ones(400), -1))/(2*dx)
kn0 = wave.T @ derivative @ wave[:, 0]
sum_rule = 2*hbar2_me/m_trans*np.sum(kn0[1:]**2/(Ex[1:]-Ex[0]))
assert abs(sum_rule-1) < 0.002

# Airy position, corrected for the finite barrier
airy_length = (hbar2_me/(2*m_long*field))**(1/3)
decay = np.sqrt(hbar2_me/(2*m_long*(barrier-Ez[0])))
z_airy = 2/3*abs(ai_zeros(1)[0][0])*airy_length-decay
assert abs(z_airy/z_mean-1) < 0.01

# Sizes of neglected effects; valley dipoles are assumed inputs
r0 = np.sqrt(hbar2_me/(m_trans*lateral))
q_so = m_trans*(alpha+beta)/hbar2_me
second_order = g0*(q_so*r0)**2
hy_near = 0.003
ellipse_cos = g_scale*(response(a_int, hy_near)
                       -response(a_int, lateral))/2
valley, z_valley, x_valley = 0.0003, 0.1, 1.0
valley_dg = g_scale*beta*z_valley*valley/(valley+lateral)
zeeman = g0*mu_B*B_work
assert zeeman < valley
sv_coupling = (alpha+beta)*m_trans*x_valley*valley/hbar2_me
sv_dg = 2*sv_coupling**2/((valley-zeeman)*mu_B*B_work)
thermal_valley = np.exp(-valley/(k_B*temperature))
permittivity_ratio, oxide_nm, oxide_mass = 3.0, 10.0, 0.4
oxide_field = field*10*permittivity_ratio
oxide_drop = field*permittivity_ratio*oxide_nm
kappa_ox = np.sqrt(2*oxide_mass*(barrier-Ez[0]-oxide_drop)/hbar2_me)
log_tunnel = -2*kappa_ox*oxide_nm/np.log(10)
MHz = mu_B*B_work*const.e/const.h/1e6


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Vertical field", field*10, "MV/cm")
show("Barrier height", barrier, "eV")
show("Longitudinal mass", m_long, "m_e")
show("Transverse mass", m_trans, "m_e")
show("Lateral level spacing", lateral*1e3, "meV")
show("Lateral oscillator length", r0, "nm")
show("Magnetic field", B_work, "T")
show("Reference g0", g0, "(dimensionless)")
show("Mean Rashba coefficient", alpha*1e6, "ueV nm")
show("Mean Dresselhaus coefficient", beta*1e6, "ueV nm")
show("Factor 4 m_e/hbar^2", g_scale, "1/(eV nm^2)")
show("Mean distance from interface", z_mean, "nm")
show("Airy estimate of distance", z_airy, "nm")
show("First vertical excitation", (Ez[1]-Ez[0])*1e3, "meV")
show("Simple constant shift", simple_constant*1e3, "10^-3")
show("Simple sin(2phi) coefficient", simple_sine*1e3, "10^-3")
show("Response constant shift", constant_formula*1e3, "10^-3")
show("Response sin(2phi) coefficient", sine_formula*1e3, "10^-3")
show("Diagonalized constant shift", constant_num*1e3, "10^-3")
show("Diagonalized sin(2phi) coefficient", sine_num*1e3, "10^-3")
for i in (0, 2, 4, 6):
    show(f"Diagonalized shift at {np.degrees(angles[i]):.0f} deg",
         shifts[i]*1e3, "10^-3")
show("Frequency shift at 45 deg", shifts[2]*MHz, "MHz")
show("Largest angular-fit residual", residual*1e6, "10^-6", ".2g")
show("Shift change for 5 nm gauge move", gauge_change*1e6, "10^-6", ".2g")
show("Uniform coupling, direct term only", naive_uniform*1e3, "10^-3")
show("Uniform coupling, diagonalized", uniform_shift*1e6, "10^-6", ".2g")
show("Shift without vector potential", no_A*1e6, "10^-6", ".2g")
show("Shift without spin-orbit", no_SO*1e6, "10^-6", ".2g")
show("Shift at 45 deg and half field", half_B*1e3, "10^-3")
show("Anharmonic-well momentum sum", sum_rule, "(dimensionless)", ".5f")
show("Elliptical test shift, formula", (g_ellipse-g0)*1e3, "10^-3")
show("Elliptical test shift, diagonalized", (g_ellipse_num-g0)*1e3, "10^-3")
show("Finite lateral-spacing correction",
     100*(sine_formula/simple_sine-1), "%", ".2f")
show("Second lateral spacing for ellipse", hy_near*1e3, "meV")
show("Ellipse cos(2phi) coefficient", ellipse_cos*1e6, "10^-6")
show("Second-order spin-orbit scale", second_order*1e6, "10^-6")
show("Assumed valley splitting", valley*1e3, "meV")
show("Zeeman splitting", zeeman*1e3, "meV")
show("Spin-valley crossing field", valley/(g0*mu_B), "T")
show("Assumed vertical valley dipole length", z_valley, "nm")
show("Vertical valley-mixing shift scale", valley_dg*1e6, "10^-6")
show("Assumed lateral valley dipole length", x_valley, "nm")
show("Spin-valley repulsion shift scale", sv_dg*1e6, "10^-6")
show("Temperature", temperature, "K")
show("Upper-valley Boltzmann factor", thermal_valley, "(dimensionless)")
show("Oxide field", oxide_field, "MV/cm")
show("Assumed oxide thickness", oxide_nm, "nm")
show("Log10 oxide tunnelling factor", log_tunnel, "(dimensionless)")
print("all good")
```

Output:

```
Vertical field: 0.2 MV/cm
Barrier height: 3 eV
Longitudinal mass: 0.92 m_e
Transverse mass: 0.19 m_e
Lateral level spacing: 2 meV
Lateral oscillator length: 14.16 nm
Magnetic field: 1 T
Reference g0: 1.998 (dimensionless)
Mean Rashba coefficient: 2 ueV nm
Mean Dresselhaus coefficient: 10 ueV nm
Factor 4 m_e/hbar^2: 52.49 1/(eV nm^2)
Mean distance from interface: 1.871 nm
Airy estimate of distance: 1.868 nm
First vertical excitation: 44.59 meV
Simple constant shift: -0.1964 10^-3
Simple sin(2phi) coefficient: -0.9821 10^-3
Response constant shift: -0.1914 10^-3
Response sin(2phi) coefficient: -0.9568 10^-3
Diagonalized constant shift: -0.1915 10^-3
Diagonalized sin(2phi) coefficient: -0.9567 10^-3
Diagonalized shift at 0 deg: -0.1914 10^-3
Diagonalized shift at 45 deg: -1.148 10^-3
Diagonalized shift at 90 deg: -0.1914 10^-3
Diagonalized shift at 135 deg: 0.7651 10^-3
Frequency shift at 45 deg: -16.07 MHz
Largest angular-fit residual: 0.11 10^-6
Shift change for 5 nm gauge move: -0.0043 10^-6
Uniform coupling, direct term only: 1.179 10^-3
Uniform coupling, diagonalized: -0.16 10^-6
Shift without vector potential: -0.16 10^-6
Shift without spin-orbit: -3.3e-09 10^-6
Shift at 45 deg and half field: -1.148 10^-3
Anharmonic-well momentum sum: 0.99990 (dimensionless)
Elliptical test shift, formula: -0.1816 10^-3
Elliptical test shift, diagonalized: -0.1816 10^-3
Finite lateral-spacing correction: -2.58 %
Second lateral spacing for ellipse: 3 meV
Ellipse cos(2phi) coefficient: 1.197 10^-6
Second-order spin-orbit scale: 0.3587 10^-6
Assumed valley splitting: 0.3 meV
Zeeman splitting: 0.1157 meV
Spin-valley crossing field: 2.594 T
Assumed vertical valley dipole length: 0.1 nm
Vertical valley-mixing shift scale: 6.847 10^-6
Assumed lateral valley dipole length: 1 nm
Spin-valley repulsion shift scale: 0.0151 10^-6
Temperature: 0.1 K
Upper-valley Boltzmann factor: 7.597e-16 (dimensionless)
Oxide field: 0.6 MV/cm
Assumed oxide thickness: 10 nm
Log10 oxide tunnelling factor: -43.08 (dimensionless)
all good
```
